# Drain-Induced Threshold Reduction in a Floating-Gate Transistor: a numerical check

```python
# Result under test: with source and body grounded and stored charge fixed,
# a drain step dVD changes the control-gate threshold of a floating-gate
# transistor by -(C_D/C_CG)*dVD.
# C_CG, C_D, C_S: capacitances of the floating gate to control gate, drain,
# source. V_FG: floating-gate voltage. psi: silicon surface potential.
# The test solves a nonlinear long-channel transistor at constant current.
# A separate quasi-two-dimensional estimate sizes short-channel effects.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq

q, kB, eps0 = sc.e, sc.k, sc.epsilon_0
T = 300.0
vt = kB * T / q
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0

# Rough typical values of an older silicon NOR flash cell
L, width, t_ox = 400e-9, 300e-9, 10e-9
overlap = 50e-9
N_A, n_i, E_gap = 2e23, 1e16, 1.12       # m^-3, m^-3, eV
C_CG, C_D, C_S = 600e-18, 60e-18, 60e-18
mobility = 0.03                          # m^2/(V s)
I_crit = 20e-9                           # A, threshold criterion
V_read, V_drain = 0.1, 4.0

C_ox = eps_ox / t_ox
area = L * width
phi_F = vt * np.log(N_A / n_i)
psi_T = 2 * phi_F
V_FB = -(E_gap / 2 + phi_F)              # n+ gate on p silicon
V_bi = E_gap / 2 + phi_F                 # n+ drain to p body
gamma = np.sqrt(2 * eps_si * q * N_A) / C_ox

# Derived formula
ratio = C_D / C_CG
shift_formula = -ratio * V_drain
V_FG_T = V_FB + psi_T + gamma * np.sqrt(psi_T)
q_face_T = C_ox * gamma * np.sqrt(psi_T) * area


def threshold_formula(VD):
    return (V_FG_T * (1 + (C_D + C_S) / C_CG)
            + q_face_T / C_CG - ratio * VD)


# Nonlinear long-channel transistor
def channel(V_FG, VD):
    """Drain current and total gate charge facing the channel."""
    V = VD * np.linspace(0, 1, 501) ** 3     # quasi-Fermi potential
    drive = V_FG - V_FB
    low, high = np.zeros_like(V), np.full_like(V, drive)
    for _ in range(50):
        psi = (low + high) / 2
        electrons = vt * np.exp((psi - psi_T - V) / vt)
        positive = drive - psi - gamma * np.sqrt(psi + electrons) > 0
        low = np.where(positive, psi, low)
        high = np.where(positive, high, psi)
    psi = (low + high) / 2
    electrons = vt * np.exp((psi - psi_T - V) / vt)
    Q_inv = C_ox * gamma * electrons / (
        np.sqrt(psi + electrons) + np.sqrt(psi))
    total = trapezoid(Q_inv, V)
    # current continuity: position element dx is proportional to Q_inv dV
    face = trapezoid(C_ox * (drive - psi) * Q_inv, V) / total
    return mobility * width / L * total, face * area


def floating_gate(V_CG, VD, CD, CS, Q):
    def balance(V_FG):
        face = channel(V_FG, VD)[1]
        return (C_CG * (V_FG - V_CG) + CD * (V_FG - VD)
                + CS * V_FG + face - Q) / C_CG
    return brentq(balance, V_FB + 0.3, 3.0, xtol=1e-11)


def threshold_simulated(VD, CD=C_D, CS=C_S, Q=0.0):
    def log_current(V_CG):
        V_FG = floating_gate(V_CG, VD, CD, CS, Q)
        return np.log(channel(V_FG, VD)[0] / I_crit)
    offset = -Q / C_CG
    return brentq(log_current, 0.2 + offset, 2.0 + offset, xtol=1e-10)


VT_low = threshold_simulated(V_read)
VT_high = threshold_simulated(V_drain)
shift_sim = VT_high - VT_low
shift_expected = -ratio * (V_drain - V_read)
# 10 mV allows for inversion charge and finite read bias
assert abs(shift_sim - shift_expected) < 0.010
assert abs(VT_low - threshold_formula(V_read)) < 0.050

shift_no_CD = (threshold_simulated(V_drain, CD=0.0)
               - threshold_simulated(V_read, CD=0.0))
assert abs(shift_no_CD) < 0.010
assert abs(shift_sim - shift_no_CD - shift_expected) < 0.001

Q_stored = -1200e-18
VT_low_Q = threshold_simulated(V_read, Q=Q_stored)
shift_Q = threshold_simulated(V_drain, Q=Q_stored) - VT_low_Q
assert abs(shift_Q - shift_sim) < 1e-6
shift_CS = (threshold_simulated(V_drain, CS=2 * C_S)
            - threshold_simulated(V_read, CS=2 * C_S))
assert abs(shift_CS - shift_expected) < 0.010

# Floating-gate rise when the control gate is NOT readjusted
FG_low = floating_gate(VT_low, V_read, C_D, C_S, 0.0)
FG_high = floating_gate(VT_low, V_drain, C_D, C_S, 0.0)
FG_back = floating_gate(VT_high, V_drain, C_D, C_S, 0.0)
FG_rise = FG_high - FG_low
current_gain = channel(FG_high, V_drain)[0] / I_crit
assert 0 < FG_rise < abs(shift_expected)
assert abs(FG_back - FG_low) < 0.005

# Quasi-two-dimensional estimate with fixed depletion depth.
# It overstates the drain spread: for the 400 nm channel with junctions 50 to
# 100 nm deep, Poisson's equation in two dimensions (mobile electrons
# neglected) gives 0.21 to 0.24 V, and a total reduction near 0.65 V.
W_dep = np.sqrt(2 * eps_si * psi_T / (q * N_A))
lam = np.sqrt(eps_si * W_dep / C_ox)


def surface_profile(x, length, psi_L, VD):
    source_part = (V_bi - psi_L) * np.sinh((length - x) / lam)
    drain_part = (V_bi + VD - psi_L) * np.sinh(x / lam)
    return psi_L + (source_part + drain_part) / np.sinh(length / lam)


def short_channel(length, VD):
    """Control-gate threshold and the long-channel potential needed."""
    x = np.linspace(0, length, 8001)
    psi_L = brentq(
        lambda p: surface_profile(x, length, p, VD).min() - psi_T,
        -3.0, psi_T)
    V_FG = V_FB + psi_L + q * N_A * W_dep / C_ox
    psi = surface_profile(x, length, psi_L, VD)
    face = width * C_ox * trapezoid(V_FG - V_FB - psi, x)
    V_CG = V_FG + (C_D * (V_FG - VD) + C_S * V_FG + face) / C_CG
    return V_CG, psi_L


def extra_reductions(length):
    V0, p0 = short_channel(length, 0.0)
    V4, p4 = short_channel(length, V_drain)
    total_extra = -(V4 - V0) + shift_formula
    x = np.linspace(0, length, 8001)
    change = (surface_profile(x, length, p0, V_drain)
              - surface_profile(x, length, p0, 0.0))
    spread = width * C_ox * trapezoid(change, x) / C_CG
    analytic = (width * C_ox * V_drain * lam
                * np.tanh(length / (2 * lam)) / C_CG)
    assert abs(spread / analytic - 1) < 1e-4
    return spread, total_extra - spread, p0 - p4


spread_1, barrier_1, FG_barrier_1 = extra_reductions(L)
spread_2, barrier_2, FG_barrier_2 = extra_reductions(2 * L)
assert abs(spread_2 / spread_1 - 1) < 0.05
assert 0 < barrier_2 < 0.1 * barrier_1

# The profile must obey its differential equation (finite differences)
h, x0 = 1e-9, 0.6 * L
p_m, p_0, p_p = [surface_profile(x0 + s * h, L, 0.8, V_drain)
                 for s in (-1, 0, 1)]
assert abs(lam**2 * (p_p - 2 * p_0 + p_m) / h**2 / (p_0 - 0.8) - 1) < 1e-3

# Tunnelling from floating gate to drain, rough barrier and mass
barrier_J, mass = 3.1 * q, 0.42 * sc.m_e
field_ox = (V_drain - V_FG_T) / t_ox
FN_A = q**3 * sc.m_e / (8 * np.pi * sc.h * mass * barrier_J)
FN_B = 4 * np.sqrt(2 * mass) * barrier_J**1.5 / (3 * sc.hbar * q)
J_FN = FN_A * field_ox**2 * np.exp(-FN_B / field_ox)
electrons_year = J_FN * overlap * width * sc.year / q
assert electrons_year < 1
electrons_10mV = C_CG * 0.010 / q

# Drain junction: one-sided abrupt estimates for a planar junction.
# Curvature at the junction edge raises the peak field and lowers the
# breakdown voltage, so no margin is established for a shallow drain.
W_drain = np.sqrt(2 * eps_si * (V_bi + V_drain) / (q * N_A))
W_source = np.sqrt(2 * eps_si * V_bi / (q * N_A))
field_si = q * N_A * W_drain / eps_si
V_break = 60 * (E_gap / 1.1)**1.5 * (N_A / 1e22)**-0.75
assert W_drain + W_source < L and V_break > V_drain


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


print("INPUTS (rough typical NOR flash cell)")
show("Temperature", T, "K", ".0f")
show("Channel length", L * 1e9, "nm", ".0f")
show("Channel width", width * 1e9, "nm", ".0f")
show("Tunnel oxide", t_ox * 1e9, "nm", ".0f")
show("Acceptor density", N_A * 1e-6, "cm^-3", ".1e")
show("C_CG", C_CG * 1e18, "aF", ".0f")
show("C_D", C_D * 1e18, "aF", ".0f")
show("C_S", C_S * 1e18, "aF", ".0f")
show("Plate capacitance of 50 nm overlap",
     C_ox * overlap * width * 1e18, "aF", ".1f")
print("FORMULA")
show("C_D/C_CG", ratio, "(no unit)")
show("Surface potential at threshold", psi_T, "V")
show("Flat-band voltage", V_FB, "V")
show("Body factor gamma", gamma, "V^0.5")
show("Floating-gate threshold", V_FG_T, "V")
show("Face charge at threshold", q_face_T * 1e18, "aC", ".1f")
show("Control-gate threshold, drain 0 V", threshold_formula(0), "V")
show("Control-gate threshold, drain 4 V", threshold_formula(4), "V")
show("Threshold change, 0 to 4 V", shift_formula, "V")
print("NONLINEAR LONG-CHANNEL SIMULATION")
show("Threshold current", I_crit * 1e9, "nA", ".0f")
show("Threshold, drain 0.1 V", VT_low, "V", ".4f")
show("Threshold, drain 4 V", VT_high, "V", ".4f")
show("Simulated change, 0.1 to 4 V", shift_sim, "V", ".4f")
show("Formula change, 0.1 to 4 V", shift_expected, "V", ".4f")
show("Simulated change with C_D = 0", shift_no_CD * 1e3, "mV", ".2f")
show("Stored charge in second run", Q_stored * 1e18, "aC", ".0f")
show("Threshold with it, drain 0.1 V", VT_low_Q, "V", ".4f")
show("Simulated change with it", shift_Q, "V", ".4f")
show("Simulated change with doubled C_S", shift_CS, "V", ".4f")
show("V_FG rise at fixed control gate", FG_rise, "V")
show("Current gain at fixed control gate", current_gain, "times", ".1f")
print("NEGLECTED EFFECTS (rough estimates, drain 0 to 4 V)")
show("Depletion depth", W_dep * 1e9, "nm", ".1f")
show("Decay length lambda", lam * 1e9, "nm", ".1f")
show("Extra reduction, drain spread, 400 nm", spread_1, "V")
show("Extra reduction, barrier, 400 nm", barrier_1, "V")
show("Extra reduction, drain spread, 800 nm", spread_2, "V")
show("Extra reduction, barrier, 800 nm", barrier_2, "V", ".5f")
show("Total reduction, overlap plus both, 400 nm",
     -shift_formula + spread_1 + barrier_1, "V")
show("Overlap oxide field", field_ox * 1e-8, "MV/cm", ".2f")
show("Electrons tunnelling per year", electrons_year, "", ".1e")
show("Electrons for a 10 mV shift", electrons_10mV, "", ".0f")
show("Drain depletion width", W_drain * 1e9, "nm", ".0f")
show("Source depletion width", W_source * 1e9, "nm", ".0f")
show("Peak field, planar junction", field_si * 1e-8, "MV/cm", ".2f")
show("Planar junction breakdown, rough rule", V_break, "V", ".1f")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical NOR flash cell)
Temperature: 300 K
Channel length: 400 nm
Channel width: 300 nm
Tunnel oxide: 10 nm
Acceptor density: 2.0e+17 cm^-3
C_CG: 600 aF
C_D: 60 aF
C_S: 60 aF
Plate capacitance of 50 nm overlap: 51.8 aF
FORMULA
C_D/C_CG: 0.100 (no unit)
Surface potential at threshold: 0.869 V
Flat-band voltage: -0.995 V
Body factor gamma: 0.746 V^0.5
Floating-gate threshold: 0.570 V
Face charge at threshold: 288.3 aC
Control-gate threshold, drain 0 V: 1.165 V
Control-gate threshold, drain 4 V: 0.765 V
Threshold change, 0 to 4 V: -0.400 V
NONLINEAR LONG-CHANNEL SIMULATION
Threshold current: 20 nA
Threshold, drain 0.1 V: 1.1633 V
Threshold, drain 4 V: 0.7718 V
Simulated change, 0.1 to 4 V: -0.3915 V
Formula change, 0.1 to 4 V: -0.3900 V
Simulated change with C_D = 0: -1.40 mV
Stored charge in second run: -1200 aC
Threshold with it, drain 0.1 V: 3.1633 V
Simulated change with it: -0.3915 V
Simulated change with doubled C_S: -0.3916 V
V_FG rise at fixed control gate: 0.249 V
Current gain at fixed control gate: 47.9 times
NEGLECTED EFFECTS (rough estimates, drain 0 to 4 V)
Depletion depth: 75.0 nm
Decay length lambda: 47.4 nm
Extra reduction, drain spread, 400 nm: 0.327 V
Extra reduction, barrier, 400 nm: 0.026 V
Extra reduction, drain spread, 800 nm: 0.328 V
Extra reduction, barrier, 800 nm: 0.00035 V
Total reduction, overlap plus both, 400 nm: 0.754 V
Overlap oxide field: 3.43 MV/cm
Electrons tunnelling per year: 1.0e-07 
Electrons for a 10 mV shift: 37 
Drain depletion width: 180 nm
Source depletion width: 80 nm
Peak field, planar junction: 0.56 MV/cm
Planar junction breakdown, rough rule: 6.5 V
finished without a failed check
```
